# Why a Rotated Collinear Four-Point Probe Misses Sheet Anisotropy: verification in Python

```python
"""Collinear four-point probe on an infinite anisotropic sheet.

Result under test: with principal sheet resistances RX, RY (ohm/sq) and
RG = sqrt(RX*RY), four point contacts on one line at any angle give
    V/I = RG/(2 pi) * ln(d13*d24/(d12*d34)),
where current enters at pin 1 and leaves at pin 4, V = phi(2) - phi(3), and
dij are ordinary distances. Equal spacing gives (pi/ln 2) V/I = RG.
The independent side is an infinite resistor mesh obeying Kirchhoff's law.
Lengths are in mm, resistances in ohm, unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.special import k0

RX, RY = 20.0, 45.0
RG = np.sqrt(RX * RY)
SPACING = 1.0
CURRENT_MA = 1.0
THICKNESS_NM = 100.0
TO_SHEET = np.pi / np.log(2)


def directional(theta):
    return RX * np.cos(theta)**2 + RY * np.sin(theta)**2


def sheet_kernel(d):
    """Potential per unit current at displacement d, up to a constant."""
    return -RG / (4 * np.pi) * np.log(RX * d[..., 0]**2 + RY * d[..., 1]**2)


def transfer(kernel, pins):
    """V/I for pins ordered: current in, V plus, V minus, current out."""
    a, b, c, d = np.asarray(pins)
    return kernel(b - a) - kernel(b - d) - kernel(c - a) + kernel(c - d)


# Infinite mesh: bonds of resistance RX along x and RY along y.
# The y wave-number integral is done by residues, the x one by quadrature.
nodes, weights = np.polynomial.legendre.leggauss(1000)
KX = np.pi * (nodes + 1) / 2
WX = np.pi * weights / 2
DECAY = 2 * np.arcsinh(np.sqrt(RY / RX) * np.sin(KX / 2))


def mesh_kernel(d):
    wave = np.cos(KX * d[0]) * np.exp(-abs(d[1]) * DECAY)
    return np.sum(WX * wave * RY / (2 * np.sinh(DECAY))) / np.pi


def collinear_formula(positions):
    a, b, c, d = positions
    ratio = abs((c - a) * (d - b) / ((b - a) * (d - c)))
    return RG / (2 * np.pi) * np.log(ratio)


# Field of one pin: conserved, radial current and direction-free radial field
x, y, rx, ry = sp.symbols("x y r_x r_y", positive=True)
phi = -sp.sqrt(rx * ry) / (4 * sp.pi) * sp.log(rx * x**2 + ry * y**2)
kx_sym, ky_sym = -sp.diff(phi, x) / rx, -sp.diff(phi, y) / ry
assert sp.simplify(sp.diff(kx_sym, x) + sp.diff(ky_sym, y)) == 0
assert sp.simplify(x * ky_sym - y * kx_sym) == 0
radial = -x * sp.diff(phi, x) - y * sp.diff(phi, y)
assert sp.simplify(radial - sp.sqrt(rx * ry) / (2 * sp.pi)) == 0
flow = sp.lambdify((x, y), (kx_sym * x + ky_sym * y).subs({rx: RX, ry: RY}))
total_flow = quad(lambda t: flow(np.cos(t), np.sin(t)), 0, 2 * np.pi)[0]
assert abs(total_flow - 1) < 1e-8

# Equal spacing on the mesh at four orientations; 60 mesh cells per spacing
steps = np.array([[60, 0], [48, 36], [36, 48], [0, 60]])
mesh_sheet = []
for step in steps:
    pins = np.arange(4)[:, None] * step
    mesh_sheet.append(TO_SHEET * transfer(mesh_kernel, pins))
mesh_sheet = np.array(mesh_sheet)
mesh_error = np.max(abs(mesh_sheet / RG - 1))
assert mesh_error < 1e-3  # mesh discreteness, of order (1/60)^2

# Unequal spacings, with usual and interchanged roles of the pins
for order in ([0, 3, 8, 14], [0, 3, 14, 8]):
    for unit in ([15, 0], [12, 9], [0, 15]):
        pins = np.array(order)[:, None] * np.array(unit)
        found = transfer(mesh_kernel, pins)
        assert abs(found / collinear_formula(order) - 1) < 2e-3

# Square array: in, V plus, V minus, out; side 60 mesh cells
square_mesh = []
for e in steps:
    f = np.array([-e[1], e[0]])
    corners = np.array([0 * e, f, e + f, e])
    value = transfer(mesh_kernel, corners)
    assert abs(value / transfer(sheet_kernel, corners) - 1) < 3e-3
    square_mesh.append(value)
square_x = RG / (2 * np.pi) * np.log(1 + RX / RY)
square_y = RG / (2 * np.pi) * np.log(1 + RY / RX)
assert abs(square_mesh[0] / square_x - 1) < 3e-3
assert abs(square_mesh[3] / square_y - 1) < 3e-3
ratio_found = np.exp(2 * np.pi * square_mesh[0] / mesh_sheet[0]) - 1
rx_found = mesh_sheet[0] * np.sqrt(ratio_found)
ry_found = mesh_sheet[0] / np.sqrt(ratio_found)
assert abs(rx_found / RX - 1) < 0.01 and abs(ry_found / RY - 1) < 0.01


def disk_reading(theta, diameter, r1, r2):
    """Apparent sheet resistance at the centre of an insulated-edge disk."""
    rg, n = np.sqrt(r1 * r2), np.arange(1, 41)
    scale = diameter / 2 * np.sqrt(max(r1, r2))

    def plane(px, py):
        return (np.sqrt(r1) * px + 1j * np.sqrt(r2) * py) / scale

    t = SPACING * np.array([-1.5, -0.5, 0.5, 1.5])
    w = plane(t * np.cos(theta), t * np.sin(theta))
    angle = np.linspace(0, 2 * np.pi, 400, endpoint=False)
    edge = plane(diameter / 2 * np.cos(angle), diameter / 2 * np.sin(angle))
    normal = np.cos(angle) / np.sqrt(r1) + 1j * np.sin(angle) / np.sqrt(r2)
    slope = n * edge[:, None]**(n - 1) * normal[:, None]
    basis = np.hstack([slope.real, slope.imag])
    source = -rg / (2 * np.pi) * (1 / (edge - w[0]) - 1 / (edge - w[3]))
    flux = (source * normal).real
    coef = np.linalg.lstsq(basis, -flux, rcond=None)[0]
    leak = np.max(abs(basis @ coef + flux)) / np.max(abs(flux))
    assert leak < 1e-7
    extra = ((w[:, None]**n) @ (coef[:40] - 1j * coef[40:])).real
    logs = np.log(abs((w[1] - w[0]) * (w[2] - w[3])
                      / ((w[1] - w[3]) * (w[2] - w[0]))))
    return TO_SHEET * (-rg / (2 * np.pi) * logs + extra[1] - extra[2])


# Isotropic disk has a closed form by image currents
q = (20.0 / SPACING)**2
image_value = RG * (1 + np.log((q + 3) / (q - 3)) / np.log(2))
assert abs(disk_reading(0.4, 20.0, RG, RG) / image_value - 1) < 1e-7
wafer = [disk_reading(t, 100.0, RX, RY) for t in (0, np.pi / 2)]
coupon = [disk_reading(t, 20.0, RX, RY) for t in (0, np.pi / 2)]
assert abs(coupon[0] - coupon[1]) / RG > 1e-3


def finite_pin_reading(theta, radius, n=60):
    """Apparent sheet resistance with round equipotential contacts."""
    t = SPACING * np.array([-1.5, -0.5, 0.5, 1.5])
    centre = np.outer(t, [np.cos(theta), np.sin(theta)])
    a = 2 * np.pi * np.arange(n) / n
    ring = radius * np.column_stack([np.cos(a), np.sin(a)])
    rim = (centre[:, None] + ring).reshape(-1, 2)
    inner = (centre[:, None] + 0.8 * ring).reshape(-1, 2)
    owner = np.kron(np.eye(4), np.ones((n, 1)))
    green = sheet_kernel(rim[:, None] - inner[None])
    matrix = np.block([[green, -owner], [owner.T, np.zeros((4, 4))]])
    rhs = np.r_[np.zeros(4 * n), 1, 0, 0, -1]
    volts = np.linalg.solve(matrix, rhs)[-4:]
    return TO_SHEET * (volts[1] - volts[2])


PIN_RADIUS = 0.025
pin = [finite_pin_reading(t, PIN_RADIUS) for t in (0, np.pi / 2)]
for t, small in zip((0, np.pi / 2), pin):
    growth = (finite_pin_reading(t, 2 * PIN_RADIUS) - RG) / (small - RG)
    assert 3.7 < growth < 4.3  # error grows as the contact radius squared

# Sideways error of the second pin, swept over orientation
OFFSET = 0.010
shifted = []
for t in np.linspace(0, np.pi, 721):
    e, f = np.array([np.cos(t), np.sin(t)]), np.array([-np.sin(t), np.cos(t)])
    pins = np.arange(4)[:, None] * SPACING * e
    pins[1] += OFFSET * f
    shifted.append(TO_SHEET * transfer(sheet_kernel, pins))
swing = (max(shifted) - min(shifted)) / (2 * RG)
swing_formula = (1.5 * OFFSET / SPACING * abs(RY - RX) / (2 * RG)
                 / np.log(4))
assert abs(swing / swing_formula - 1) < 0.01
near, far = np.hypot(SPACING, OFFSET), np.hypot(2 * SPACING, OFFSET)
isotropic_shift = np.log(2 * far / near) / np.log(4) - 1

# Film of finite thickness: image sum against its rapidly decaying form,
# tested for an isotropic layer as thick as the pin spacing
m = np.arange(1, 200001)
image_sum = 0.5 + 2 * np.sum(1 / np.sqrt(1 + 4.0 * m**2)
                             - 1 / np.sqrt(4 + 4.0 * m**2))
j = np.arange(1, 12)
bessel_sum = np.log(2) + 2 * np.sum(k0(np.pi * j) - k0(2 * np.pi * j))
assert abs(image_sum - bessel_sum) < 1e-8
thickness_exponent = np.pi * SPACING / (THICKNESS_NM * 1e-6)

# High estimate of self-heating: all film heat generated between the contact
# edge and one pin spacing is taken to enter the glass through the contact disc
GLASS_W_MK, TEMP_COEFF = 1.0, 1e-3
heat_w = ((CURRENT_MA * 1e-3)**2 * RG / (2 * np.pi)
          * np.log(SPACING / PIN_RADIUS))
warming = heat_w / (4 * GLASS_W_MK * PIN_RADIUS * 1e-3)


def percent(value):
    return 100 * (value / RG - 1)


print(f"Principal sheet resistance R_x: {RX:.1f} ohm/sq")
print(f"Principal sheet resistance R_y: {RY:.1f} ohm/sq")
print(f"Geometric mean R_g: {RG:.3f} ohm/sq")
print(f"Arithmetic mean: {(RX + RY) / 2:.3f} ohm/sq")
print(f"Pin spacing: {SPACING:.1f} mm; current: {CURRENT_MA:.1f} mA")
print(f"Film thickness: {THICKNESS_NM:.0f} nm")
for label, r in (("x", RX), ("y", RY)):
    print(f"Resistivity along {label}: {r * THICKNESS_NM * 0.1:.0f} uohm cm")
print(f"Probe V/I, equal spacing: {RG / TO_SHEET:.4f} ohm")
print(f"Probe voltage: {CURRENT_MA * RG / TO_SHEET:.4f} mV")
print(f"Total current through circle / injected: {total_flow:.8f}")
for label, r in (("x", RX), ("y", RY)):
    density = CURRENT_MA * RG / (2 * np.pi * SPACING * r)
    print(f"One pin, 1 mm along {label}: K = {density:.4f} mA/mm, "
          f"E = {density * r:.4f} mV/mm")
for step, value in zip(steps, mesh_sheet):
    t = np.arctan2(step[1], step[0])
    print(f"Angle {np.degrees(t):.2f} deg: R_theta = {directional(t):.2f}, "
          f"mesh probe reading = {value:.4f} ohm/sq")
print(f"Largest relative mesh deviation from R_g: {mesh_error:.1e}")
print(f"Square array, current pins along x: {square_x:.4f} ohm")
print(f"Square array, current pins along y: {square_y:.4f} ohm")
print(f"Same from mesh: {square_mesh[0]:.4f}, {square_mesh[3]:.4f} ohm")
print(f"Recovered from mesh: R_x = {rx_found:.3f}, "
      f"R_y = {ry_found:.3f} ohm/sq")
for label, pair in (("100 mm wafer edge", wafer),
                    ("20 mm coupon edge", coupon),
                    ("25 um radius contacts", pin)):
    print(f"{label}, line along x: {pair[0]:.4f} ohm/sq, "
          f"error {percent(pair[0]):+.3f} %")
    print(f"{label}, line along y: {pair[1]:.4f} ohm/sq, "
          f"error {percent(pair[1]):+.3f} %")
print(f"Sideways error of pin 2: {OFFSET * 1e3:.0f} um")
print(f"Resulting swing with angle: +/- {100 * swing:.3f} %")
print(f"First-order formula for swing: +/- {100 * swing_formula:.3f} %")
print(f"Same pin error, isotropic sheet: {100 * isotropic_shift:+.4f} %")
print(f"Thickness correction ~ exp(-{thickness_exponent:.0f}), if the "
      "vertical resistivity equals that along the line")
print(f"Rough glass conductivity: {GLASS_W_MK:.1f} W/(m K)")
print(f"Rough temperature coefficient: {TEMP_COEFF:.0e} 1/K")
print(f"Film heat near one pin: {heat_w * 1e6:.1f} uW")
print(f"High estimate of warming at pin: {warming:.2f} K")
print(f"Resistance change at that warming: {100 * warming * TEMP_COEFF:.3f} %")
print("checks complete")
```

Printed output:

```
Principal sheet resistance R_x: 20.0 ohm/sq
Principal sheet resistance R_y: 45.0 ohm/sq
Geometric mean R_g: 30.000 ohm/sq
Arithmetic mean: 32.500 ohm/sq
Pin spacing: 1.0 mm; current: 1.0 mA
Film thickness: 100 nm
Resistivity along x: 200 uohm cm
Resistivity along y: 450 uohm cm
Probe V/I, equal spacing: 6.6191 ohm
Probe voltage: 6.6191 mV
Total current through circle / injected: 1.00000000
One pin, 1 mm along x: K = 0.2387 mA/mm, E = 4.7746 mV/mm
One pin, 1 mm along y: K = 0.1061 mA/mm, E = 4.7746 mV/mm
Angle 0.00 deg: R_theta = 20.00, mesh probe reading = 30.0022 ohm/sq
Angle 36.87 deg: R_theta = 29.00, mesh probe reading = 29.9991 ohm/sq
Angle 53.13 deg: R_theta = 36.00, mesh probe reading = 29.9995 ohm/sq
Angle 90.00 deg: R_theta = 45.00, mesh probe reading = 30.0001 ohm/sq
Largest relative mesh deviation from R_g: 7.2e-05
Square array, current pins along x: 1.7558 ohm
Square array, current pins along y: 5.6277 ohm
Same from mesh: 1.7559, 5.6284 ohm
Recovered from mesh: R_x = 20.002, R_y = 45.003 ohm/sq
100 mm wafer edge, line along x: 30.0160 ohm/sq, error +0.053 %
100 mm wafer edge, line along y: 30.0516 ohm/sq, error +0.172 %
20 mm coupon edge, line along x: 30.4009 ohm/sq, error +1.336 %
20 mm coupon edge, line along y: 31.2814 ohm/sq, error +4.271 %
25 um radius contacts, line along x: 29.9423 ohm/sq, error -0.192 %
25 um radius contacts, line along y: 29.9756 ohm/sq, error -0.081 %
Sideways error of pin 2: 10 um
Resulting swing with angle: +/- 0.451 %
First-order formula for swing: +/- 0.451 %
Same pin error, isotropic sheet: -0.0027 %
Thickness correction ~ exp(-31416), if the vertical resistivity equals that along the line
Rough glass conductivity: 1.0 W/(m K)
Rough temperature coefficient: 1e-03 1/K
Film heat near one pin: 17.6 uW
High estimate of warming at pin: 0.18 K
Resistance change at that warming: 0.018 %
checks complete
```
